\section*{Pole-free bracketing of the electrostatic decay length in a double-gated fin}

\section{What a wrong decay length costs}

A normally-off fin transistor blocks current because its gates hold up a potential barrier in the fin. A voltage at the end of the gated section reaches into the fin and lowers that barrier. The disturbance decays over a length $\lambda$, so its size at the middle of a gate of length $L$ contains the factor $e^{-L/2\lambda}$, and an error in $\lambda$ enters the exponent.

Take a fin 200 nm wide with 15 nm of oxide on each side, relative permittivities 10 and 9, and $L=800$ nm. The correct decay length is 74.2 nm. The familiar thin-fin estimate gives 40.8 nm, which makes the exponential factor too small by about $e^{9.80-5.39}\approx 80$. A second failure is numerical. The equation for $\lambda$ contains tangents, and a bisection started around a sign change can converge to a pole. Here it returns 63.7 nm, a plausible number that does not solve the equation. Both failures are removed by using the full equation in a form without poles.

\section{The boundary-value problem}

The fin occupies $|x|<a$, with $a=W/2$, and has relative permittivity $\epsilon_s$. Oxides of thickness $t$ and permittivity $\epsilon_{ox}$ lie on both sides. The gates at $x=\pm(a+t)$ are ideal conductors, $z$ runs along the channel, and nothing varies in the third direction. We write $r=\epsilon_{ox}/\epsilon_s$.

The fin is taken as depleted: its charge is that of fixed donors, and mobile and trapped charge do not respond. The potential is then the sum of a long-channel part, which carries the donor charge and the gate voltage, and a disturbance $\phi$ caused by the ends. Since the equations are linear, $\phi$ obeys
\begin{equation}
\nabla\cdot(\epsilon\nabla\phi)=0,\qquad \phi=0\ \text{at}\ x=\pm(a+t).
\end{equation}
Fixed doping therefore changes the barrier but not $\lambda$.

Insert $\phi=X(x)e^{-kz}$. Two derivatives in $z$ give $k^2$, so
\begin{equation}
-(\epsilon X')'=k^2\epsilon X ,
\label{eq:sl}
\end{equation}
with $X$ and $\epsilon X'$ continuous at the interfaces. This is a self-adjoint problem with weight $\epsilon$, so $k^2$ is real and the modes form a complete orthogonal set. Multiplying by $X$ and integrating by parts, with $X=0$ on the gates, gives
\begin{equation}
k^2=\frac{\int\epsilon X'^2\,dx}{\int\epsilon X^2\,dx}>0 .
\end{equation}

The lowest mode minimizes this quotient. If $X$ is a minimizer, so is $|X|$, which must then also satisfy Eq.~(\ref{eq:sl}). An interior zero of $|X|$ would be a point where both the function and its flux vanish, which forces $X=0$ everywhere. The lowest mode thus has no interior zero. Two functions of fixed sign cannot be orthogonal, so this mode is unique up to a factor. Reflection in $x$ turns it into a mode with the same $k$; it is therefore even or odd, and an odd function vanishes at $x=0$. The lowest mode is even.

Any end profile that contains this mode produces the same decay $e^{-z/\lambda}$ far from the end, with $\lambda=1/k$ for the smallest $k$.

\section{From matching conditions to a pole-free function}

In each material $X''=-k^2X$. Evenness in the fin and zero potential on the gates give
\begin{equation}
X=\begin{cases}B\cos kx,&|x|<a,\\ A\sin k(a+t-|x|),&a<|x|<a+t.\end{cases}
\end{equation}
At $x=a$ the slopes are $-kB\sin ka$ and $-kA\cos kt$. Continuity of $X$ and of $\epsilon X'$, the latter divided by $-k\epsilon_s$, gives
\begin{align}
B\cos ka-A\sin kt&=0,\label{eq:m1}\\
B\sin ka-rA\cos kt&=0.\label{eq:m2}
\end{align}
A non-zero pair $(A,B)$ exists if and only if the determinant $-r\cos ka\cos kt+\sin ka\sin kt$ vanishes, that is, if
\begin{equation}
F(k)\equiv r\cos ka\cos kt-\sin ka\sin kt=0 .
\label{eq:F}
\end{equation}
Where neither cosine vanishes, division by $\cos ka\cos kt$ gives the usual form
\begin{equation}
\tan(kW/2)\,\tan(kt)=\frac{\epsilon_{ox}}{\epsilon_s}.
\label{eq:tan}
\end{equation}

The two forms differ at higher modes. For $a=1$, $t=2$ and $k=\pi/2$, both $\cos ka$ and $\sin kt$ vanish. Then $F=0$ for any $r$, while the tangent product reads infinity times zero. A finite-element solution of Eq.~(\ref{eq:sl}) with $r=0.5$ confirmed that $\pi/2$ is an eigenvalue there. The function $F$ keeps this mode; the tangent form loses it.

\subsection{A bracket that cannot fail}

Let
\begin{equation}
k_{\max}=\min\left(\frac{\pi}{2a},\frac{\pi}{2t}\right)=\min\left(\frac{\pi}{W},\frac{\pi}{2t}\right).
\end{equation}
At the lower end $F(0)=r>0$. At $k_{\max}$ at least one cosine is zero and both sines are positive, so $F(k_{\max})<0$. In between,
\begin{align}
F'(k)&=-r(a\sin ka\cos kt+t\cos ka\sin kt)\nonumber\\
&\quad-(a\cos ka\sin kt+t\sin ka\cos kt)\nonumber\\
&=-(ra+t)\sin ka\cos kt-(a+rt)\cos ka\sin kt<0,
\end{align}
because all sines and cosines are positive. Hence there is exactly one root in $(0,k_{\max})$, and it is the smallest positive one.

When $r$ is small compared with both $t/a$ and $a/t$, the root lies far below $k_{\max}$, and a closer upper end saves steps. Since $\tan x>x$ on $(0,\pi/2)$, the root satisfies $r>k^2at$, or
\begin{equation}
k<k_c=\sqrt{\frac{r}{at}},\qquad \lambda>\sqrt{\frac{at}{r}} .
\label{eq:bound}
\end{equation}
If $k_c<k_{\max}$, then $F(k_c)=\cos k_ca\cos k_ct\,(r-\tan k_ca\tan k_ct)<0$, so the shortened bracket is still valid. These signs hold in exact arithmetic. For extreme ratios such as $r=10^{\pm18}$, rounding can make the computed $F$ non-negative at the upper end; the steps below never use that value and still return the root to rounding accuracy. The algorithm is:
\begin{enumerate}
\item Set $k_-=0$ and $k_+=\min(k_{\max},k_c)$.
\item Evaluate $F$ at the midpoint. If it is positive, move $k_-$ there; otherwise move $k_+$ there.
\item Stop when $k_+-k_-\le\eta k_+$, and return $\lambda=1/k$ from the midpoint.
\end{enumerate}

\subsection{How the tangent form returns a pole}

Consider $g(k)=\tan ka\tan kt-r$ with $t<a$. Just below $\pi/(2a)$ it tends to $+\infty$; just above, to $-\infty$. Bisection sees a sign change and halves the interval around the pole without end. In the example, the starting interval $[0.95,1.3]\,k_{\max}$ has this property. Bisection of $g$ gives $k=0.015708$ nm$^{-1}$, which is $k_{\max}$ itself, whereas the root is $0.013470$ nm$^{-1}$. The interval width shrinks as it should, so a stopping rule based on width alone raises no alarm. The residual would: $|g|$ grows without bound.

\section{Error analysis}

\subsection{Truncation}

After $m$ bisections the bracket has width $k_+^{(0)}2^{-m}$, where $k_+^{(0)}$ is the initial upper end. The stopping rule needs
\begin{equation}
m\simeq\left\lceil\log_2\frac{k_+^{(0)}}{\eta k}\right\rceil .
\end{equation}
For $\eta=10^{-14}$ and the example, $\log_2(0.015708/0.013470)+\log_2 10^{14}=0.22+46.51=46.73$, hence 47 steps, the number found.

\subsection{Sensitivity to data and rounding}

Take the logarithm of Eq.~(\ref{eq:tan}) and vary every quantity. Since
\begin{equation}
\frac{d\ln\tan u}{d\ln u}=\frac{u}{\sin u\cos u}=\frac{2u}{\sin2u},
\end{equation}
define $\alpha=2ka/\sin2ka$ and $\tau=2kt/\sin2kt$. Then
\begin{equation}
\alpha(d\ln k+d\ln a)+\tau(d\ln k+d\ln t)=d\ln r,
\end{equation}
and with $d\ln\lambda=-d\ln k$,
\begin{equation}
d\ln\lambda=\frac{\alpha\,d\ln a+\tau\,d\ln t-d\ln r}{\alpha+\tau}.
\label{eq:sens}
\end{equation}
At the root both $2ka$ and $2kt$ lie in $(0,\pi)$, where $u/\sin u>1$. So $\alpha+\tau>2$: a relative error in $r$ is at least halved in $\lambda$, and relative errors in $a$ and $t$ are not amplified.

The same sum controls rounding. At the root the two terms of $F$ are equal, each of size $P=r\cos ka\cos kt$. Writing $F=\cos ka\cos kt\,(r-\tan ka\tan kt)$ and differentiating at the root gives $k|F'|=P(\alpha+\tau)$. If each term is computed with relative error at most $\delta$, then $|\delta F|\le2P\delta$, and to first order
\begin{equation}
\left|\frac{\delta k}{k}\right|\le\frac{2\delta}{\alpha+\tau}<\delta .
\end{equation}
Rounding of the arguments $ka$ and $kt$ acts as a relative change of $a$ and $t$, which Eq.~(\ref{eq:sens}) does not amplify. The cancellation in $F$ is harmless for the root.

\subsection{An independent reference}

Linear finite elements applied to Eq.~(\ref{eq:sl}) over the full width do not assume evenness or the matching formula. On a uniform mesh of spacing $h$ in one material, with $\theta=kh$, they give
\begin{equation}
k_h^2=\frac{6(1-\cos\theta)}{h^2(2+\cos\theta)}=k^2\left(1+\frac{\theta^2}{12}+O(\theta^4)\right),
\end{equation}
so $k_h$ is too large by the relative amount $\theta^2/24$. With 60 elements per half-fin, $h=1.67$ nm and $\theta^2/24=2.1\times10^{-5}$, which predicts an error near $1.6\times10^{-3}$ nm in $\lambda$. The observed shift between this mesh and the extrapolated value is $1.6\times10^{-3}$ nm. The extrapolation combines two meshes as $(4k_{h/2}^2-k_h^2)/3$, which cancels the $h^2$ error.

For $r=0.01,0.2,1,5,100$ combined with $t/a=0.05,0.4,1,3,20$, the bisection root agreed with the lowest extrapolated eigenvalue within a relative difference of $3.8\times10^{-9}$ in all 25 cases.

\section{Limits and simple estimates}

\paragraph{Equal permittivities.} For $r=1$, $F=\cos k(a+t)$, so $\lambda=2(a+t)/\pi=(W+2t)/\pi$. The structure acts as one slab between two gates. For other $r$, the product formulas for cosines and sines give
\begin{equation}
F=\frac{1+r}{2}\cos k(a+t)-\frac{1-r}{2}\cos k(a-t).
\end{equation}
At $k_0=\pi/[2(a+t)]$, which is below $k_{\max}$, the first term vanishes and $F$ has the sign of $r-1$. Therefore $\lambda>(W+2t)/\pi$ for $r<1$, and $\lambda<(W+2t)/\pi$ for $r>1$.

\paragraph{Small permittivity ratio.} As $r\to0$ at fixed $a$ and $t$, $k$ becomes small. With $\tan u=u+u^3/3+O(u^5)$,
\begin{equation}
k^2at\left[1+\tfrac13k^2(a^2+t^2)+O(k^4)\right]=r .
\end{equation}
Divide by $k^2r$, and use $k^2at/r=1+O(k^2)$ in the correction:
\begin{equation}
\lambda^2=\frac{at}{r}+\frac{a^2+t^2}{3}+O(r).
\label{eq:small}
\end{equation}
The first term is the thin-fin estimate, in which the potential hardly varies across the fin. For $a=1$, $t=0.3$, the remainder was tested at $r=10^{-2}$ and $10^{-3}$; it fell by a factor between 9 and 11, as a remainder of order $r$ should.

\paragraph{Large permittivity ratio.} Dividing $F$ by $r$ leaves $\cos ka\cos kt=0$ as $r\to\infty$, so $\lambda\to\max(W,2t)/\pi$. For $t<a$ the oxide holds the fin surface at gate potential, and $\lambda\to W/\pi$. The false root of the tangent search is this limit, which explains why it looks reasonable. A better oxide cannot bring $\lambda$ below it; a narrower fin can.

\section{How much of the disturbance arrives}

Let the end at $z=L$ carry a unit potential that is flat in the fin and falls linearly to zero across the oxide, and let the end at $z=0$ be held at zero. Normalize the mode by $B=1$, so $A=\cos ka/\sin kt$. Its coefficient is $c=\int\epsilon gX\,dx/\int\epsilon X^2dx$, where $g$ is the end profile. With $y=a+t-x$, half the numerator is
\begin{align}
&\frac{\epsilon_s\sin ka}{k}+\frac{\epsilon_{ox}A}{t}\int_0^ty\sin ky\,dy\nonumber\\
&=\frac{\epsilon_s\sin ka-\epsilon_{ox}A\cos kt}{k}+\frac{\epsilon_{ox}A\sin kt}{k^2t}
=\frac{\epsilon_{ox}\cos ka}{k^2t}.
\end{align}
The first fraction vanishes by Eq.~(\ref{eq:m2}), and Eq.~(\ref{eq:m1}) simplifies the second. Half the denominator is
\begin{align}
&\frac{\epsilon_s}{2}\left(a+\frac{\sin ka\cos ka}{k}\right)+\frac{\epsilon_{ox}A^2}{2}\left(t-\frac{\sin kt\cos kt}{k}\right)\nonumber\\
&=\tfrac12\left(\epsilon_sa+\epsilon_{ox}A^2t\right),
\end{align}
since the two matching conditions make the trigonometric terms equal and opposite. Hence
\begin{equation}
c=\frac{2r\cos ka}{k^2t\,(a+rA^2t)} .
\end{equation}
Along $z$ the lowest mode varies as $\sinh kz/\sinh kL$. At $z=L/2$, $\sinh kL=2\sinh(kL/2)\cosh(kL/2)$ gives the shift on the axis per unit end step,
\begin{equation}
s=\frac{c}{2\cosh(L/2\lambda)},
\label{eq:shift}
\end{equation}
once higher modes have died out.

\section{Worked example: a vertical GaN fin}

The parameters are $W=200$ nm, $t=15$ nm, $\epsilon_s=10$, $\epsilon_{ox}=9$, $L=800$ nm and donor density $N=10^{16}$ cm$^{-3}$. Here $k_{\max}=0.015708$ and $k_c=0.024495$ nm$^{-1}$, so the pole sets the upper end. The root gives $ka=1.3470$ and $kt=0.2021$, and
\begin{equation}
\tan ka\tan kt=4.3936\times0.2048=0.900=r .
\end{equation}
The decay length is $\lambda=74.2$ nm, or 1403 bohr. The thin-fin value, 40.8 nm, is 45\% too low. Equation~(\ref{eq:small}) without its remainder gives 71.2 nm, 4\% low, although $ka$ is not small and the expansion does not promise this accuracy. The slab value, 73.2 nm, is only 1.4\% low, helped both by $r$ being close to one and by the thin oxide.

From the tangents, $\alpha=6.2$ and $\tau=1.03$. Equation~(\ref{eq:sens}) then says that a 1\% change in width moves $\lambda$ by 0.86\%, in oxide thickness by 0.14\%, and in oxide permittivity by $-0.14\%$. When each quantity is halved or doubled, the width still matters most. With the rest fixed, $W=100$ nm gives 42.3 nm and $W=400$ nm gives 137.9 nm, while $\epsilon_{ox}=3.9$ and 20 give 86.9 and 68.5 nm.

For the amplitude, $A=1.106$ and $c=1.260$. With $L/\lambda=10.78$, Eq.~(\ref{eq:shift}) gives 5.76 mV per volt. A two-dimensional Laplace solution gave 5.75 mV per volt. Its decay length, read on the axis between 300 and 500 nm from the driven end, was 74.2 nm both for the flat profile and for a narrow one proportional to $e^{-(x/30\,\mathrm{nm})^2}$ in the fin. The next even mode decays over 24.7 nm, which is why the profile is forgotten. Inverting Eq.~(\ref{eq:shift}), a shift of 10 mV per volt needs $L=2\lambda\,\mathrm{arcosh}(c/0.02)=718$ nm. This length holds for these materials, this end profile and a depleted fin.

The end step is the potential change at the edge of the gated section. It is not the full drain voltage, most of which is meant to fall in the drift region.

\section{What the model leaves out}

\paragraph{Is the fin depleted?} In the long channel, Gauss's law gives a drop $eNa^2/(2\epsilon_s\epsilon_0)$ in the fin and $eNat/(\epsilon_{ox}\epsilon_0)$ in the oxide, where $e$ is the elementary charge. Together they raise the centre by 0.121 V. With an assumed flat-band offset of 1 V at zero gate bias, a barrier of 0.879 eV remains. The Boltzmann factor leaves about 17 electrons per cm$^3$ at 300 K and, with the same offset, $3\times10^5$ at 423 K. If the gate work function is fixed instead, the offset falls as the Fermi level of the doped fin moves down with temperature, and the density at 423 K is about $3\times10^6$ per cm$^3$. These are long-channel values. Ends at the potential of the neutral fin raise them by less than a factor of two at the middle of the 800 nm gate, so depletion holds there in each case. Changes of material constants with temperature are not included.

\paragraph{Anisotropy.} With permittivity $\epsilon_x$ across and $\epsilon_z$ along the fin, $\epsilon_xX''=-k^2\epsilon_zX$. The fin solution is $\cos(k\sigma x)$ with $\sigma=\sqrt{\epsilon_z/\epsilon_x}$, and its flux carries the factor $\epsilon_x\sigma=\sqrt{\epsilon_x\epsilon_z}$. The algorithm applies after replacing $a$ by $\sigma a$ and $\epsilon_s$ by $\sqrt{\epsilon_x\epsilon_z}$. For 9.5 across and 10.4 along, $\lambda=77.1$ nm, 4\% above the isotropic value.

\paragraph{Responding charge.} Electrons of uniform density $n$ in quasi-equilibrium add, to first order in $\phi$, a term $SX$ to the left side of Eq.~(\ref{eq:sl}) in the fin, with $S=e^2n/(\epsilon_0k_BT)$. Interface traps of density $D$ per area and energy add a sheet term $C=e^2D/\epsilon_0$. For an isotropic fin the matching condition becomes
\begin{equation}
\epsilon_sp\tan pa=\epsilon_{ox}k\cot kt+C,\qquad p^2=k^2-S/\epsilon_s .
\end{equation}
Traps at $10^{12}$ cm$^{-2}$eV$^{-1}$ that follow the potential give 71.8 nm. Without traps, $10^{14}$ electrons per cm$^3$ at 300 K give 72.9 nm, and $10^{16}$ give 33.7 nm. The depleted-fin equation thus fails when the fin conducts, and also near its ends, where electrons spill in from the contacts.

\paragraph{Smaller effects and breakdown.} For a mass of $0.2\,m_e$, the doping is 0.0045 of the effective density of states at 300 K, so Boltzmann statistics suffice. In a flat-bottomed fin with hard walls the confinement energy would be 0.047 meV. The donor charge makes the bottom parabolic, with zero-point energy $(\hbar e/2)\sqrt{N/(m\epsilon_s\epsilon_0)}\approx1.3$ meV for the same mass $m$. Both are small against the thermal energy of 25.9 meV. A field-free oxide barrier of 2 eV with mass $0.3\,m_e$ gives a tunnelling factor of about $e^{-119}$. A field thins the barrier: with 10 V across the oxide the exponent falls to about 16 in magnitude, so leakage near the driven end is not excluded. At the driven end the lowest mode has, at the fin centre, an axial field of 0.17 MV/cm per volt. This mode alone would reach a rough breakdown field of 3 MV/cm at a step of about 18 V, but that is not a safe limit. The assumed end profile drops the whole step across 15 nm of oxide, which means 0.67 MV/cm per volt, or about 12 MV/cm at 18 V, more than alumina-like oxides usually withstand. Higher modes lower the total axial field at the fin centre to about 0.09 MV/cm per volt, but raise it near the fin surfaces, where the ideal end profile has a kink and the computed field grows without bound.

\paragraph{The real device.} Vertical GaN fin transistors have fins of roughly a few hundred nanometres or less, gates near a micrometre, alumina-like oxides and channel doping around $10^{16}$ cm$^{-3}$; the example lies in this range. The trap density and flat-band offset are rough assumptions that depend on processing. Real sidewalls also taper, and a 10\% uncertainty in width alone moves $\lambda$ by about 9\%, more than the anisotropy or the assumed traps. For an off-state fin of this kind with a trap density near the assumed one, 74 nm is therefore meaningful to about 13\% when the width and anisotropy errors add, although the root itself is known to many more digits. Uncertainty in the oxide comes on top: with $t=17$ nm and $\epsilon_{ox}=8$ as well, the total shift is about 17\%. Ten times as many traps, if they follow the potential, would by themselves lower $\lambda$ by about 11\%. The numerical output below lists most of the values used.

\section*{Computed values}
\begin{verbatim}
root tests: 25 cases, largest relative difference 3.8e-09
fin width W = 200 nm, oxide t = 15 nm, gate length L = 800 nm
eps_s = 10.0, eps_ox = 9.0, ratio r = 0.900
first pole k_max = 0.015708 1/nm
bracket cut sqrt(r/(a t)) = 0.024495 1/nm
root k = 0.013470 1/nm after 47 bisections
k a = 1.3470, k t = 0.2021 rad
tan(k a) = 4.3936, tan(k t) = 0.2048
DECAY LENGTH lambda = 74.239 nm = 1402.9 bohr
false root from tangent product = 0.015708 1/nm
false decay length = 63.662 nm
estimate sqrt(a t/r) = 40.82 nm
estimate with (a^2+t^2)/3 = 71.24 nm
estimate (W+2t)/pi = 73.21 nm
finite elements: lambda = 74.239 nm
finite elements: mesh shift = 1.6e-03 nm
next modes: odd 37.07 nm, even 24.67 nm
2D solution, flat end profile: lambda = 74.22 nm
2D solution, narrow end profile: lambda = 74.21 nm
oxide amplitude A = 1.1059, end amplitude c = 1.2598
L/lambda = 10.78
mid-gate shift, formula = 5.758 mV per V
mid-gate shift, 2D solution = 5.753 mV per V
gate length for 10 mV per V = 718 nm
W = 100 nm: lambda = 42.34 nm
W = 400 nm: lambda = 137.92 nm
eps_ox = 3.9: lambda = 86.92 nm
eps_ox = 20.0: lambda = 68.49 nm
doping = 1e+16 cm^-3, flat-band offset = 1.0 V
centre rise from doping = 0.1206 V, barrier = 0.8794 eV
centre electrons: 1.7e+01 cm^-3 at 300 K
centre electrons: 3.3e+05 cm^-3 at 423 K
anisotropy 9.5 across, 10.4 along: lambda = 77.13 nm
traps 1e+12 cm^-2 eV^-1: lambda = 71.82 nm
electrons 1e+14 cm^-3, 300 K: lambda = 72.85 nm
electrons 1e+16 cm^-3, 300 K: lambda = 33.74 nm
Debye length at doping level = 37.8 nm
mass 0.2 m_e: doping/Nc at 300 K = 0.0045
confinement energy = 0.0470 meV
thermal energy at 300 K = 25.85 meV
oxide barrier 2.0 eV, mass 0.3 m_e
gate tunnelling exponent = 119.1
lowest-mode axial field = 0.170 MV/cm per V
lowest-mode oxide field at gate = 0.188 MV/cm per V
end step for 3 MV/cm axial field = 17.7 V
\end{verbatim}
